**KI correction at second order and DFT+U with variational orbitals, for C2H4**

The program examines the result \(\Pi_i\simeq\tfrac12f_i(1-f_i)K_{ii}\), where \(f_i\) is an orbital's occupation, \(n_i\) its density and \(K_{ii}=\langle n_i|F_{\rm Hxc}|n_i\rangle\); with relaxation \(K_{ii}\) becomes \(W_{ii}\), which takes the place of \(U\). It works in the local spin-density approximation with the 6-31G* basis. For the π, π* and a localised CH orbital it asserts that \(\Pi_i\) from energy differences equals the weighted integral of the kernel self-element within \(10^{-5}\) hartree, and that the second-order formula is within 10% at the sampled occupations. It asserts that \(W\) from linear response agrees within \(5\times10^{-4}\) hartree with self-consistent runs at fractional π occupation and with a rigid charge added in the CH orbital. It also asserts that the corrected π and π* levels, and the π–π* separation from the diagonalised DFT+U Hamiltonian, remove more than 80% of the deviation from total-energy differences. Further assertions cover the energy change when two orbitals share one site, the larger \(K\) of the localised orbital, and the coupling of π* to another empty orbital that KI has and DFT+U lacks. The output shows a π–π* separation of 5.81 eV without correction, 13.98 eV with \(U=W\) and 13.96 eV from total energies of the same functional and basis. The DFT+U Hamiltonian here shifts only π and π*, so σ and σ* levels lie between them and its gap between highest filled and lowest empty level is smaller than 13.98 eV. It also shows that \(K\) of the CH orbital falls from 0.5875 hartree when full to 0.1440 hartree when empty, which limits the second-order formula near the empty end.

## Program and output

```python
"""
Result under test: the KI (Koopmans-integral) correction of an orbital,
  Pi(f) = E[rest] - E[rest + f n] + f (E[rest + n] - E[rest]),  E = E_Hxc,
is f(1-f)/2 * K to second order, K = <n|F_Hxc|n>, n = orbital density.
With relaxation K becomes W = <n|F (1 - chi0 F)^-1|n>, which plays the role
of U in DFT+U when the variational orbitals are the projectors.
System: C2H4, local spin-density approximation, 6-31G*, hartree units.
f: occupation; s: running occupation; rest: density without the orbital.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from pyscf import gto, dft, lib, scf

EV = physical_constants['Hartree energy in eV'][0]
CC, CH, ANGLE = 1.34, 1.09, 121.5      # chosen geometry: angstrom, degrees
bend = np.radians(180.0 - ANGLE)
atoms = [('C', (0, 0, z * CC / 2)) for z in (1, -1)]
atoms += [('H', (0, y * CH * np.sin(bend), z * (CC / 2 + CH * np.cos(bend))))
          for y in (1, -1) for z in (1, -1)]
mol = gto.M(atom=atoms, basis='6-31g*', verbose=0)
NOCC = mol.nelectron // 2
S = mol.intor('int1e_ovlp')
h_core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
nao = len(S)
eri = mol.intor('int2e').reshape(nao**2, nao**2)
grid = dft.gen_grid.Grids(mol)
grid.level = 1
grid.build()
w = grid.weights
ao = dft.numint.eval_ao(mol, grid.coords)
s_val, s_vec = np.linalg.eigh(S)
S_inv_half = (s_vec / np.sqrt(s_val)) @ s_vec.T


def xc(up, down, order):
    return dft.libxc.eval_xc('lda,pw', (up, down), spin=1, deriv=order)


def density(D):
    return np.maximum(np.einsum('gp,gp->g', ao @ D, ao), 0.0)


def hxc(D):
    """Hartree-xc energy and the potential matrices of both spins."""
    total = D[0] + D[1]
    J = (eri @ total.ravel()).reshape(nao, nao)
    up, down = density(D[0]), density(D[1])
    exc, vxc = xc(up, down, 1)[:2]
    energy = 0.5 * np.sum(total * J) + w @ (exc * (up + down))
    V = [J + ao.T @ ((w * vxc[0][:, k])[:, None] * ao) for k in (0, 1)]
    return energy, np.array(V)


def find(C, orbital):
    return int(np.argmax((C.T @ S @ orbital)**2))


def solve(D, orbital=None, f=1.0, others=NOCC, rigid=0.0):
    """SCF; a tracked spin-up orbital may hold occupation f.
    'rigid' is a fixed extra density matrix felt only through E_Hxc."""
    diis = lib.diis.DIIS()
    for cycle in range(100):
        e_hxc, V = hxc(D + rigid)
        F = h_core + V
        err = np.array([S_inv_half @ (F[k] @ D[k] @ S - S @ D[k] @ F[k])
                        @ S_inv_half for k in (0, 1)])
        energy = np.sum(h_core * (D[0] + D[1])) + e_hxc
        if cycle > 0 and abs(err).max() < 1e-6:
            eps, C = eigh(F[0], S)
            return energy, eps, C, D, F
        if cycle > 0:      # the starting density may have other occupations
            F = diis.update(F, xerr=err)
        new = []
        for k in (0, 1):
            C = eigh(F[k], S)[1]
            occ = np.zeros(nao)
            if k == 0 and orbital is not None:
                t = find(C, orbital)
                occ[[j for j in range(nao) if j != t][:others]] = 1.0
                occ[t] = f
            else:
                occ[:NOCC] = 1.0
            new.append((C * occ) @ C.T)
        D = np.array(new)
    raise RuntimeError('SCF not converged')


guess = np.asarray(scf.RHF(mol).get_init_guess(key='minao'))
E0, eps, C, D0, F0 = solve(np.array([guess / 2, guess / 2]))
rho_up, rho_dn = density(D0[0]), density(D0[1])
n_grid = w @ (rho_up + rho_dn)
assert abs(n_grid - mol.nelectron) < 5e-3
pi, pistar = C[:, NOCC - 1], C[:, NOCC]
plane = np.random.default_rng(1).normal(size=(20, 3)) * [0, 1, 1]
in_plane = dft.numint.eval_ao(mol, plane)
assert abs(in_plane @ pi).max() < 1e-4 and abs(in_plane @ pistar).max() < 1e-4


def localise(orbs):
    """Foster-Boys localisation by pair rotations from a random start."""
    m = orbs.shape[1]
    U = np.linalg.qr(np.random.default_rng(7).normal(size=(m, m)))[0]
    R = np.einsum('pi,xpq,qj->xij', orbs @ U, mol.intor('int1e_r'), orbs @ U)
    for sweep in range(300):
        largest = 0.0
        for i in range(m):
            for j in range(i):
                d, o = (R[:, i, i] - R[:, j, j]) / 2, R[:, i, j]
                t = 0.25 * np.arctan2(2 * d @ o, d @ d - o @ o)
                G = np.eye(m)
                G[i, i] = G[j, j] = np.cos(t)
                G[j, i], G[i, j] = np.sin(t), -np.sin(t)
                U = U @ G
                R = np.array([G.T @ r @ G for r in R])
                largest = max(largest, abs(t))
        if largest < 1e-8:
            break
    dist = np.linalg.norm(np.einsum('xii->ix', R), axis=1)
    order = np.argsort(-dist)
    return (orbs @ U)[:, order], dist[order]


sigma, centre = localise(C[:, 2:NOCC - 1])
assert np.ptp(centre[:4]) < 0.02 and centre[4] < 0.02   # four CH, one CC
ch = sigma[:, 0]

kernel = xc(rho_up, rho_dn, 2)[2][0]
f_uu, f_ud = kernel[:, 0], kernel[:, 1]


def self_element(c, f_same=f_uu):
    """Hartree and xc parts of <n|F_Hxc|n> for orbital coefficients c."""
    P, n = np.outer(c, c).ravel(), (ao @ c)**2
    return P @ eri @ P, w @ (f_same * n * n)


# Linear response of all electrons, in the space of occupied-empty pairs.
psi = ao @ C
X = (psi[:, :NOCC, None] * psi[:, None, NOCC:]).reshape(len(w), -1)
P_ov = np.einsum('pj,qb->pqjb', C[:, :NOCC], C[:, NOCC:]).reshape(nao**2, -1)
H_ov = P_ov.T @ (eri @ P_ov)
K_same = H_ov + X.T @ ((w * f_uu)[:, None] * X)
K_diff = H_ov + X.T @ ((w * f_ud)[:, None] * X)
gaps = np.diag((eps[None, NOCC:] - eps[:NOCC, None]).ravel())
response = np.block([[gaps + 2 * K_same, 2 * K_diff],
                     [2 * K_diff, gaps + 2 * K_same]])


def screened(c):
    n = (ao @ c)**2
    hartree = P_ov.T @ (eri @ np.outer(c, c).ravel())
    g = np.concatenate([hartree + X.T @ (w * f_uu * n),
                        hartree + X.T @ (w * f_ud * n)])
    return sum(self_element(c)) + 2 * g @ np.linalg.solve(response, -g)


print(f'C-C, C-H lengths: {CC:.2f}, {CH:.2f} angstrom; HCC {ANGLE:.1f} deg')
print(f'basis functions: {nao}; grid points: {len(w)}')
print(f'electrons integrated on the grid: {n_grid:.5f}')
print(f'DFT pi level: {eps[NOCC-1]:.4f} hartree')
print(f'DFT pi* level: {eps[NOCC]:.4f} hartree')

# Energy differences against kernel integrals, orbital by orbital.
node, weight = np.polynomial.legendre.leggauss(8)
node, weight = (node + 1) / 2, weight / 2
K, W = {}, {}
for name, c, f_ref in (('pi', pi, 1.0), ('CH', ch, 1.0), ('pi*', pistar, 0.0)):
    P, n = np.outer(c, c), (ao @ c)**2
    rest = D0[0] - f_ref * P
    rest_density = density(rest)

    def E(s):
        return hxc(np.array([rest + s * P, D0[1]]))[0]

    def curvature(s):
        f_same = xc(rest_density + s * n, rho_dn, 2)[2][0][:, 0]
        return sum(self_element(c, f_same))

    E_empty, E_full = E(0.0), E(1.0)

    def correction(f):
        return E_empty - E(f) + f * (E_full - E_empty)

    # Exact weighted integral of the curvature; the cubic map tames s -> 0.
    f = 0.25
    s_low, s_high = f * node**3, f + (1 - f) * node
    integral = sum(q * 3 * f * t**2 * s * (1 - f) * curvature(s)
                   for q, t, s in zip(weight, node, s_low))
    integral += sum(q * (1 - f) * f * (1 - s) * curvature(s)
                    for q, s in zip(weight, s_high))
    assert abs(integral - correction(f)) < 1e-5, (name, integral)
    samples = [curvature(s) for s in np.linspace(0, 1, 5)]
    mean_K = correction(f) / (f * (1 - f) / 2)
    assert min(samples) < mean_K < max(samples)

    hartree, xc_part = self_element(c)
    K[name], W[name] = hartree + xc_part, screened(c)
    print(f'{name}: K Hartree part {hartree:.4f}, xc part {xc_part:.4f} hartree')
    print(f'{name}: K {K[name]:.4f}, screened W {W[name]:.4f} hartree')
    print(f'{name}: alpha = W/K {W[name]/K[name]:.4f}')
    print(f'{name}: K at s = 0, 1/2, 1: {samples[0]:.4f}, {samples[2]:.4f}, '
          f'{samples[4]:.4f} hartree')
    for f in ((0.25, 0.5, 0.75) if name == 'pi' else (0.5,)):
        exact, second = correction(f), f * (1 - f) / 2 * curvature(f)
        assert abs(second / exact - 1) < 0.1
        print(f'{name}: f={f:.2f} Pi exact {exact:.5f}, '
              f'2nd order {second:.5f} hartree')
    slope = c @ (F0[0] - h_core) @ c
    shift = E_full - E_empty - slope
    shift2 = (0.5 - f_ref) * K[name]
    assert abs(shift2 / shift - 1) < 0.2
    print(f'{name}: unscreened level shift exact {shift:.4f}, '
          f'2nd order {shift2:.4f} hartree')

# Screening against self-consistent calculations.
step = 0.05
levels = []
for f in (1 + step, 1 - step):
    _, e, Cf, _, _ = solve(D0, pi, f, NOCC - 1)
    levels.append(e[find(Cf, pi)])
W_pi_scf = (levels[0] - levels[1]) / (2 * step)
assert abs(W_pi_scf - W['pi']) < 5e-4
P_ch = np.array([np.outer(ch, ch), np.zeros((nao, nao))])
E_rigid = [solve(D0, rigid=q * P_ch)[0] for q in (step, -step)]
W_ch_scf = (sum(E_rigid) - 2 * E0) / step**2
assert abs(W_ch_scf - W['CH']) < 5e-4
print(f'pi: W from SCF at fractional occupation {W_pi_scf:.4f} hartree')
print(f'CH: W from SCF with rigid added charge {W_ch_scf:.4f} hartree')

# Corrected levels against total-energy differences.
minus_ip = E0 - solve(D0, pi, 0.0, NOCC - 1)[0]
minus_ea = solve(D0, pistar, 1.0, NOCC)[0] - E0
ki_pi, ki_star = eps[NOCC-1] - W['pi'] / 2, eps[NOCC] + W['pi*'] / 2
assert abs(ki_pi - minus_ip) < 0.2 * abs(eps[NOCC-1] - minus_ip)
assert abs(ki_star - minus_ea) < 0.2 * abs(eps[NOCC] - minus_ea)
print(f'pi level corrected {ki_pi:.4f}, E(N)-E(N-1) {minus_ip:.4f} hartree')
print(f'pi* level corrected {ki_star:.4f}, E(N+1)-E(N) {minus_ea:.4f} hartree')

# DFT+U Hamiltonian with the orbitals as projectors, then diagonalised.
H_U = F0[0].copy()
for name, c in (('pi', pi), ('pi*', pistar)):
    occupation = c @ S @ D0[0] @ S @ c
    H_U += W[name] * (0.5 - occupation) * np.outer(S @ c, S @ c)
e_U, C_U = eigh(H_U, S)
gap_U = e_U[find(C_U, pistar)] - e_U[find(C_U, pi)]
gap_dft, gap_delta = eps[NOCC] - eps[NOCC - 1], minus_ea - minus_ip
assert abs(gap_U - gap_delta) < 0.2 * abs(gap_dft - gap_delta)
for label, value in (('DFT', gap_dft), ('DFT+U with U=W', gap_U),
                     ('total-energy', gap_delta)):
    print(f'pi-pi* gap, {label}: {value:.4f} hartree = {value*EV:.2f} eV')
print(f'U of pi = {W["pi"]*EV:.2f} eV; U of pi* = {W["pi*"]*EV:.2f} eV')

# One two-orbital site is not the same as two one-orbital sites.
pair = sigma[:, :2]
hole = pair.sum(axis=1) / np.sqrt(2)
N = pair.T @ S @ (D0[0] - np.outer(hole, hole)) @ S @ pair
joint = np.trace(N @ (np.eye(2) - N))
separate = np.sum(np.diag(N) * (1 - np.diag(N)))
assert abs(joint) < 1e-8 and separate > 0.4
print(f'hole shared by two CH orbitals: diagonal occupation {N[0, 0]:.4f}, '
      f'off-diagonal {N[0, 1]:.4f}')
print(f'Tr n(1-n), one joint site: {abs(joint):.4f}')
print(f'sum n(1-n), two separate sites: {separate:.4f}')

# The self-element depends on the shape of the orbital.
K_canonical = sum(self_element(C[:, NOCC - 2]))
assert K['CH'] > K_canonical
print(f'K of highest canonical sigma orbital: {K_canonical:.4f} hartree')

# Orbital-density potential of KI: rotate pi* towards another empty orbital.
f = 0.5
n = (ao @ pistar)**2
F_n = (eri @ np.outer(pistar, pistar).ravel()).reshape(nao, nao)
F_n = F_n + ao.T @ ((w * f_uu * n)[:, None] * ao)
coupling = C[:, NOCC + 1:].T @ F_n @ pistar
best = int(np.argmax(abs(coupling)))
b = C[:, NOCC + 1 + best]
v_KI = -K['pi*'] / 2 * S + (1 - f) * F_n
angle = 1e-3
turned = [sum(self_element(np.cos(t) * pistar + np.sin(t) * b))
          for t in (angle, -angle)]
numeric = f * (1 - f) / 2 * (turned[0] - turned[1]) / (2 * angle)
assert abs(coupling[best]) > 1e-3
assert abs(numeric - 2 * f * (b @ v_KI @ pistar)) < 1e-5
U_coupling = W['pi*'] / 2 * (b @ S @ pistar) * (pistar @ S @ pistar)
assert abs(U_coupling) < 1e-8
print(f'largest coupling of pi* to an empty orbital, unscreened KI at f->0: '
      f'{abs(coupling[best]):.4f} hartree')
print(f'same coupling in DFT+U: {abs(U_coupling):.4f} hartree')
print('no test failed')
```

Running it gives:

```
C-C, C-H lengths: 1.34, 1.09 angstrom; HCC 121.5 deg
basis functions: 36; grid points: 20248
electrons integrated on the grid: 15.99996
DFT pi level: -0.2366 hartree
DFT pi* level: -0.0230 hartree
pi: K Hartree part 0.4610, xc part -0.0473 hartree
pi: K 0.4136, screened W 0.3135 hartree
pi: alpha = W/K 0.7578
pi: K at s = 0, 1/2, 1: 0.3908, 0.4055, 0.4136 hartree
pi: f=0.25 Pi exact 0.03778, 2nd order 0.03744 hartree
pi: f=0.50 Pi exact 0.05062, 2nd order 0.05068 hartree
pi: f=0.75 Pi exact 0.03812, 2nd order 0.03844 hartree
pi: unscreened level shift exact -0.2040, 2nd order -0.2068 hartree
CH: K Hartree part 0.6891, xc part -0.1016 hartree
CH: K 0.5875, screened W 0.4004 hartree
CH: alpha = W/K 0.6815
CH: K at s = 0, 1/2, 1: 0.1440, 0.5480, 0.5875 hartree
CH: f=0.50 Pi exact 0.06756, 2nd order 0.06850 hartree
CH: unscreened level shift exact -0.2794, 2nd order -0.2938 hartree
pi*: K Hartree part 0.4179, xc part -0.0510 hartree
pi*: K 0.3669, screened W 0.2865 hartree
pi*: alpha = W/K 0.7809
pi*: K at s = 0, 1/2, 1: 0.3669, 0.3737, 0.3784 hartree
pi*: f=0.50 Pi exact 0.04669, 2nd order 0.04671 hartree
pi*: unscreened level shift exact 0.1857, 2nd order 0.1834 hartree
pi: W from SCF at fractional occupation 0.3135 hartree
CH: W from SCF with rigid added charge 0.4004 hartree
pi level corrected -0.3933, E(N)-E(N-1) -0.3935 hartree
pi* level corrected 0.1203, E(N+1)-E(N) 0.1195 hartree
pi-pi* gap, DFT: 0.2136 hartree = 5.81 eV
pi-pi* gap, DFT+U with U=W: 0.5136 hartree = 13.98 eV
pi-pi* gap, total-energy: 0.5130 hartree = 13.96 eV
U of pi = 8.53 eV; U of pi* = 7.80 eV
hole shared by two CH orbitals: diagonal occupation 0.5000, off-diagonal -0.5000
Tr n(1-n), one joint site: 0.0000
sum n(1-n), two separate sites: 0.5000
K of highest canonical sigma orbital: 0.3461 hartree
largest coupling of pi* to an empty orbital, unscreened KI at f->0: 0.0779 hartree
same coupling in DFT+U: 0.0000 hartree
no test failed
```
